# Initial circular polarisation of luminescence from bulk GaAs and a quantum well: verification in Python

```python
# Result under test: sigma+ light (angular momentum +hbar about +z) absorbed in
# unstrained bulk GaAs below the split-off edge gives electron spin polarisation
# Ps = -1/2; with unpolarised holes the luminescence has P = (I+ - I-)/(I+ + I-) = +1/4.
# With heavy holes only (ideal quantum well) Ps = -1 and P = +1.
# Valence space: orbitals X,Y,Z times spin up,down. Hole energies count positive.
# Energies in meV, lengths in nm, masses in free-electron masses.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

MEV = sc.e * 1e-3
C = sc.hbar**2 / (2 * sc.m_e) / MEV * 1e18       # hbar^2/(2 m0), meV nm^2
KB = sc.k / MEV                                 # meV/K

# rough typical GaAs parameters and chosen experimental settings
gap, delta_so, m_e = 1519.0, 341.0, 0.067
g1, g2, g3 = 6.98, 2.06, 2.93                    # Luttinger parameters
temp, wavelength, pump_sigma = 10.0, 800.0, 1.0  # K, nm, meV
strain_split = 0.3                               # meV
density_cm3 = 1e15
tau, tau_s = 0.5, 1.0                            # ns
NA, n_refr, eps_r = 0.5, 3.6, 12.9
well, V_e, V_h, well_excess = 10.0, 250.0, 150.0, 3.0
kT = KB * temp

# ---------- angular momentum and dipole matrices ----------
I2, I3 = np.eye(2), np.eye(3)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
L = -1j * levi
J = np.array([np.kron(L[i], I2) + np.kron(I3, pauli[i]) / 2 for i in range(3)])
J2 = sum(j @ j for j in J)
_, states = np.linalg.eigh(10 * J2 + J[2])
V = states[:, 2:]                                # J=3/2, m = -3/2,-1/2,1/2,3/2
P32 = V @ V.conj().T
P12 = np.eye(6) - P32
Jz2 = np.diag([2.25, 0.25, 0.25, 2.25])
HH = V @ np.diag([1, 0, 0, 1]) @ V.conj().T
LH = P32 - HH


def dipole(e):
    return np.kron(np.asarray(e)[None, :], I2)


def circular(theta=0.0):
    x = np.array([np.cos(theta), 0, -np.sin(theta)])
    y = np.array([0, 1, 0])
    return (x + 1j * y) / np.sqrt(2), (x - 1j * y) / np.sqrt(2)


D_plus = dipole(circular()[0])


def spin_pol(rho):
    return float(np.real(rho[0, 0] - rho[1, 1]) / np.real(np.trace(rho)))


def light_pol(rho_e, rho_h, theta=0.0):
    out = []
    for e in circular(theta):
        d = dipole(e)
        out.append(np.real(np.trace(d.conj().T @ rho_e @ d @ rho_h)))
    return float((out[0] - out[1]) / (out[0] + out[1]))


# ---------- band-edge selection rules ----------
strength = abs(D_plus @ V)**2
s_heavy, s_light = strength[1, 0], strength[0, 1]
assert abs(s_heavy - 1) < 1e-12 and abs(s_light - 1 / 3) < 1e-12
assert abs(strength.sum() - s_heavy - s_light) < 1e-12
rng = np.random.default_rng(1)
for _ in range(5):
    e = rng.normal(size=3) + 1j * rng.normal(size=3)
    direct = dipole(e) @ P32 @ dipole(e).conj().T
    axial = np.cross(e, e.conj())
    formula = (2 * np.vdot(e, e) * I2
               - 1j * np.einsum('i,ist->st', axial, pauli)) / 3
    assert np.allclose(direct, formula, atol=1e-12)

rho_bulk = D_plus @ P32 @ D_plus.conj().T
rho_bulk = rho_bulk / np.trace(rho_bulk)
rho_hh = D_plus @ HH @ D_plus.conj().T
rho_hh = rho_hh / np.trace(rho_hh)
Ps_bulk, Ps_well = spin_pol(rho_bulk), spin_pol(rho_hh)
P_bulk, P_well = light_pol(rho_bulk, P32), light_pol(rho_hh, HH)
assert abs(Ps_bulk + 0.5) < 1e-12 and abs(P_bulk - 0.25) < 1e-12
assert abs(Ps_well + 1) < 1e-12 and abs(P_well - 1) < 1e-12
Ps_so = spin_pol(D_plus @ P12 @ D_plus.conj().T)
Ps_all = spin_pol(D_plus @ D_plus.conj().T)
assert abs(Ps_so - 1) < 1e-12 and abs(Ps_all) < 1e-12
holes_kept = P32 @ D_plus.conj().T @ D_plus @ P32
P_kept = light_pol(rho_bulk, holes_kept)
assert abs(P_kept - 1) < 1e-12
for th in (0.3, 0.9, 1.3):
    c = np.cos(th)
    assert abs(light_pol(rho_bulk, P32, th) - c / 4) < 1e-12
    assert abs(light_pol(rho_hh, HH, th) - 2 * c / (1 + c * c)) < 1e-12


# ---------- warped bulk bands at finite wavevector ----------
def kp6(k):
    k = np.asarray(k, float)
    k2 = np.sum(k * k, axis=-1)[..., None]
    diag = (g1 - 2 * g2) * k2 + 6 * (g2 - g3) * k * k
    orb = 6 * g3 * k[..., :, None] * k[..., None, :] + diag[..., :, None] * I3
    full = np.einsum('...ij,st->...isjt', C * orb, I2)
    return full.reshape(k.shape[:-1] + (6, 6))


def kp4(k):
    return V.conj().T @ kp6(k) @ V


def k_grid(kmax, nk=160, nt=16, nphi=24):
    kr = np.linspace(0, kmax, nk + 1)[1:]
    ct, wt = np.polynomial.legendre.leggauss(nt)
    ph = 2 * np.pi * (np.arange(nphi) + 0.5) / nphi
    r, c, p = np.meshgrid(kr, ct, ph, indexing='ij')
    s = np.sqrt(1 - c * c)
    k = np.stack([r * s * np.cos(p), r * s * np.sin(p), r * c], -1).reshape(-1, 3)
    return k, (r * r * wt[None, :, None]).ravel()


photon = sc.h * sc.c / (wavelength * 1e-9) / MEV
excess = photon - gap
assert 0 < excess < delta_so


def pumped(split=0.0, six_band=False, bands=slice(None)):
    k, w = k_grid(0.27)
    if six_band:
        E, vec = np.linalg.eigh(kp6(k) + delta_so * P12)
    else:
        E, u = np.linalg.eigh(kp4(k) - split / 2 * (Jz2 - 1.25 * np.eye(4)))
        vec = V @ u
    pair = C * np.sum(k * k, axis=1)[:, None] / m_e + E
    wt = w[:, None] * np.exp(-(pair - excess)**2 / (2 * pump_sigma**2))
    amp = (D_plus @ vec)[:, :, bands]
    weighted = amp * wt[:, None, bands]
    rho = np.einsum('nsb,ntb->st', weighted, amp.conj())
    return rho


def thermal_holes(split=0.0):
    k, w = k_grid(0.20)
    E, u = np.linalg.eigh(kp4(k) - split / 2 * (Jz2 - 1.25 * np.eye(4)))
    pair = C * np.sum(k * k, axis=1)[:, None] / m_e + E
    wt = w[:, None] * np.exp(-pair / kT)
    rho = np.einsum('nib,njb->ij', u * wt[:, None, :], u.conj())
    return V @ rho @ V.conj().T


rho_h_band, rho_l_band = pumped(bands=slice(0, 2)), pumped(bands=slice(2, 4))
rho_pump = rho_h_band + rho_l_band
heavy_share = float(np.real(np.trace(rho_h_band) / np.trace(rho_pump)))
Ps_h, Ps_l, Ps_pump = map(spin_pol, (rho_h_band, rho_l_band, rho_pump))
for value in (Ps_h, Ps_l, Ps_pump):
    assert abs(value + 0.5) < 1e-3               # finite angular quadrature
P_thermal = light_pol(rho_pump, thermal_holes())
assert abs(P_thermal - 0.25) < 1e-3
Ps_six = spin_pol(pumped(six_band=True))
assert abs(Ps_six + 0.5) < 0.01
P_strain = [light_pol(pumped(s), thermal_holes(s))
            for s in (strain_split, -strain_split)]
assert P_strain[0] > P_thermal > P_strain[1]

# ---------- electron degeneracy, k-conserving emission to thermal heavy holes ----------
m_hz, m_lz = 1 / (g1 - 2 * g2), 1 / (g1 + 2 * g2)
kk = np.linspace(0, 0.35, 6001)
dk = kk[1] - kk[0]
E_kin = C * kk**2 / m_e


def fermi(mu):
    return 1 / (np.exp(np.clip((E_kin - mu) / kT, -500, 500)) + 1)


emission = []
for share in (0.25, 0.75):
    target = share * density_cm3 * 1e-21
    mu = brentq(lambda q: np.sum(kk**2 * fermi(q)) * dk / (2 * np.pi**2) - target,
                -30 * kT, 30 * kT)
    emission.append(np.sum(kk**2 * fermi(mu) * np.exp(-C * kk**2 / m_hz / kT)) * dk)
P_degenerate = light_pol(np.diag(emission), P32)
E_fermi = C * (3 * np.pi**2 * density_cm3 * 1e-21)**(2 / 3) / m_e
ry = sc.physical_constants['Rydberg constant times hc in eV'][0] * 1e3
binding = ry / (1 / m_e + g1) / eps_r**2

# ---------- steady state from the two spin rate equations ----------
flip = 1 / (2 * tau_s)
rates = np.array([[1 / tau + flip, -flip], [-flip, 1 / tau + flip]])
steady = []
for rho, holes, start in ((rho_bulk, P32, P_bulk), (rho_hh, HH, P_well)):
    n = np.linalg.solve(rates, np.real(np.diag(rho)))
    steady.append(light_pol(np.diag(n), holes))
    assert abs(steady[-1] - start / (1 + tau / tau_s)) < 1e-12


# ---------- finite quantum well ----------
def ground(mass, barrier):
    top = min(barrier, C / mass * (np.pi / well)**2) * (1 - 1e-9)
    return brentq(lambda E: np.sqrt(E) * np.tan(np.sqrt(mass * E / C) * well / 2)
                  - np.sqrt(barrier - E), 1e-9, top)


e1, hh1, lh1 = ground(m_e, V_e), ground(m_hz, V_h), ground(m_lz, V_h)
split_well = lh1 - hh1
dz = 0.25
z = dz * np.arange(-47, 48)
N = len(z)
profile = np.where(abs(z) > well / 2 + 1e-9, 1.0, 0.0)
profile[abs(abs(z) - well / 2) < 1e-9] = 0.5
kz2 = (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1)) / dz**2
kz1 = -1j * (np.eye(N, k=1) - np.eye(N, k=-1)) / (2 * dz)
Ee, fe = eigh(C / m_e * kz2 + np.diag(V_e * profile), subset_by_index=[0, 0])
fe = fe[:, 0]


def well_states(k, phi, count):
    kx, ky = k * np.cos(phi), k * np.sin(phi)
    linear = (kp4([kx, ky, 1]) - kp4([kx, ky, -1])) / 2
    H = (np.kron(kz2, kp4([0, 0, 1])) + np.kron(kz1, linear)
         + np.kron(np.eye(N), kp4([kx, ky, 0]))
         + np.kron(np.diag(V_h * profile), np.eye(4)))
    return eigh(H, subset_by_index=[0, count - 1])


levels = well_states(0, 0, 8)[0]
assert abs(Ee[0] - e1) < 0.3                     # grid step error
assert abs(levels[0] - hh1) < 0.3
assert np.min(abs(levels - lh1)) < 0.3
assert well_excess + 5 * pump_sigma < split_well
k_par = brentq(lambda k: C * k * k / m_e + well_states(k, 0, 2)[0][0]
               - levels[0] - well_excess, 0.005, 0.15, xtol=1e-6)
rho_real = np.zeros((2, 2), complex)
for phi in 2 * np.pi * (np.arange(8) + 0.5) / 8:
    u = well_states(k_par, phi, 2)[1].reshape(N, 4, 2)
    amp = D_plus @ V @ np.einsum('z,zmb->mb', fe, u)
    rho_real += amp @ amp.conj().T
Ps_real = spin_pol(rho_real)
assert -1 <= Ps_real < -0.95

P_well_T, ratio_T = [], []
for T in (temp, 300.0):
    r = np.exp(-split_well / (KB * T))
    P_well_T.append(light_pol(rho_hh, HH + r * LH))
    ratio_T.append(r)
    assert abs(P_well_T[-1] - (3 - r) / (3 + r)) < 1e-12
angle = np.arcsin(NA / n_refr)

# ---------- printed results ----------
print(f"Gap, split-off energy (rough): {gap/1e3:.3f}, {delta_so/1e3:.3f} eV")
print(f"Electron mass (rough): {m_e:.3f} m0")
print(f"Luttinger parameters (rough): {g1:.2f}, {g2:.2f}, {g3:.2f}")
print(f"Temperature: {temp:.0f} K; kT: {kT:.3f} meV")
print(f"Bulk pump wavelength: {wavelength:.0f} nm; photon: {photon/1e3:.4f} eV")
print(f"Pump excess above gap: {excess:.1f} meV; rms width: {pump_sigma:.1f} meV")
print(f"Margin below split-off edge: {delta_so-excess:.1f} meV")
print(f"Strength -3/2 to -1/2: {s_heavy:.4f}; -1/2 to +1/2: {s_light:.4f}")
print(f"Strength ratio: {s_heavy/s_light:.3f}")
print(f"Bulk electron spin polarisation: {100*Ps_bulk:.2f} %")
print(f"Bulk initial luminescence polarisation: {100*P_bulk:.2f} %")
print(f"Heavy-hole well electron polarisation: {100*Ps_well:.2f} %")
print(f"Heavy-hole well luminescence polarisation: {100*P_well:.2f} %")
print(f"Bulk luminescence if holes stay polarised: {100*P_kept:.2f} %")
print(f"Spin polarisation, split-off band alone: {100*Ps_so:.2f} %")
print(f"Spin polarisation, all six states: {100*abs(Ps_all):.2f} %")
print(f"Finite k, heavy band spin polarisation: {100*Ps_h:.3f} %")
print(f"Finite k, light band spin polarisation: {100*Ps_l:.3f} %")
print(f"Finite k, heavy-band share of absorption: {100*heavy_share:.1f} %")
print(f"Finite k, total spin polarisation: {100*Ps_pump:.3f} %")
print(f"Finite k, thermal luminescence: {100*P_thermal:.3f} %")
print(f"Spin polarisation with split-off admixture: {100*Ps_six:.3f} %")
print(f"Residual strain splitting: {strain_split:.2f} meV")
print(f"k-conserving luminescence, heavy holes favoured: {100*P_strain[0]:.2f} %")
print(f"k-conserving luminescence, light holes favoured: {100*P_strain[1]:.2f} %")
print(f"Photoelectron density: {density_cm3:.1e} cm^-3")
print(f"Unpolarised zero-temperature Fermi energy: {E_fermi:.3f} meV")
print(f"Luminescence with electron degeneracy, single hole mass: {100*P_degenerate:.2f} %")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Bulk exciton binding estimate: {binding:.2f} meV")
print(f"Numerical aperture: {NA:.2f}; refractive index (rough): {n_refr:.1f}")
print(f"Largest internal collection angle: {np.degrees(angle):.2f} deg")
print(f"Bulk polarisation at that angle: {100*light_pol(rho_bulk,P32,angle):.2f} %")
print(f"Well polarisation at that angle: {100*light_pol(rho_hh,HH,angle):.3f} %")
print(f"Lifetime, spin relaxation time: {tau:.1f}, {tau_s:.1f} ns")
print(f"Steady bulk, well polarisation: {100*steady[0]:.2f}, {100*steady[1]:.2f} %")
print(f"Well width: {well:.0f} nm")
print(f"Electron, hole barriers: {V_e:.0f}, {V_h:.0f} meV")
print(f"Heavy, light masses along z: {m_hz:.3f}, {m_lz:.3f} m0")
print(f"Levels e1, hh1, lh1: {e1:.2f}, {hh1:.2f}, {lh1:.2f} meV")
print(f"Heavy-light splitting in well: {split_well:.2f} meV")
edge = gap + e1 + hh1
pump_nm = sc.h * sc.c / ((edge + well_excess) * MEV) * 1e9
print(f"Well heavy-hole edge: {edge/1e3:.4f} eV")
print(f"Well pump: {well_excess:.1f} meV above edge, {pump_nm:.1f} nm")
print(f"In-plane wavevector at well pump: {k_par:.4f} nm^-1")
print(f"Well electron polarisation with band mixing: {100*Ps_real:.3f} %")
for T, r, p in zip((temp, 300.0), ratio_T, P_well_T):
    print(f"Well at {T:.0f} K, equal in-plane masses, no band mixing: light/heavy ratio {r:.2e}, luminescence {100*p:.2f} %")
print("success")
```

Printed output:

```
Gap, split-off energy (rough): 1.519, 0.341 eV
Electron mass (rough): 0.067 m0
Luttinger parameters (rough): 6.98, 2.06, 2.93
Temperature: 10 K; kT: 0.862 meV
Bulk pump wavelength: 800 nm; photon: 1.5498 eV
Pump excess above gap: 30.8 meV; rms width: 1.0 meV
Margin below split-off edge: 310.2 meV
Strength -3/2 to -1/2: 1.0000; -1/2 to +1/2: 0.3333
Strength ratio: 3.000
Bulk electron spin polarisation: -50.00 %
Bulk initial luminescence polarisation: 25.00 %
Heavy-hole well electron polarisation: -100.00 %
Heavy-hole well luminescence polarisation: 100.00 %
Bulk luminescence if holes stay polarised: 100.00 %
Spin polarisation, split-off band alone: 100.00 %
Spin polarisation, all six states: 0.00 %
Finite k, heavy band spin polarisation: -50.000 %
Finite k, light band spin polarisation: -50.000 %
Finite k, heavy-band share of absorption: 67.5 %
Finite k, total spin polarisation: -50.000 %
Finite k, thermal luminescence: 25.000 %
Spin polarisation with split-off admixture: -49.967 %
Residual strain splitting: 0.30 meV
k-conserving luminescence, heavy holes favoured: 30.72 %
k-conserving luminescence, light holes favoured: 18.33 %
Photoelectron density: 1.0e+15 cm^-3
Unpolarised zero-temperature Fermi energy: 0.544 meV
Luminescence with electron degeneracy, single hole mass: 24.67 %
Relative permittivity (rough): 12.9
Bulk exciton binding estimate: 3.73 meV
Numerical aperture: 0.50; refractive index (rough): 3.6
Largest internal collection angle: 7.98 deg
Bulk polarisation at that angle: 24.76 %
Well polarisation at that angle: 99.995 %
Lifetime, spin relaxation time: 0.5, 1.0 ns
Steady bulk, well polarisation: 16.67, 66.67 %
Well width: 10 nm
Electron, hole barriers: 250, 150 meV
Heavy, light masses along z: 0.350, 0.090 m0
Levels e1, hh1, lh1: 32.77, 7.83, 23.07 meV
Heavy-light splitting in well: 15.24 meV
Well heavy-hole edge: 1.5596 eV
Well pump: 3.0 meV above edge, 793.4 nm
In-plane wavevector at well pump: 0.0612 nm^-1
Well electron polarisation with band mixing: -99.876 %
Well at 10 K, equal in-plane masses, no band mixing: light/heavy ratio 2.09e-08, luminescence 100.00 %
Well at 300 K, equal in-plane masses, no band mixing: light/heavy ratio 5.55e-01, luminescence 68.80 %
success
```
